# Why Raising High-k Permittivity over a Silica Interlayer Gives Diminishing Returns: test program

```python
# Result under test: a high-k film (relative permittivity k, thickness T_HK)
# in series with a silica interlayer (K_IL, T_IL) has capacitance per area
#     C(k) = C_il * k / (k + k_star),   C_il = eps0*K_IL/T_IL,
#     k_star = K_IL*T_HK/T_IL,
# which rises with falling slope and saturates at C_il. With a semiconductor
# channel in series, the ceiling of the whole gate is lower than C_il.
# The tests solve the discretized equation d/dx(eps dphi/dx) = -charge.
# SI units internally; 1 F/m^2 = 100 uF/cm^2.
import numpy as np
from scipy.constants import epsilon_0, e, hbar, m_e, k as k_boltzmann
from scipy.optimize import brentq

K_IL, T_IL, T_HK = 3.9, 0.5e-9, 2.0e-9
CELLS = 20          # mesh cells per layer
TO_UF = 100.0       # F/m^2 -> uF/cm^2


def solve_stack(layers, v_gate, v_bottom=0.0, sheet=0.0):
    """Layers (thickness, permittivity) listed from the gate downwards.
    sheet = fixed charge per area at the first internal interface.
    Returns node potentials and the cell coefficients eps/h."""
    g = np.concatenate([np.full(CELLS, epsilon_0 * kr * CELLS / t)
                        for t, kr in layers])
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))
    rhs = np.zeros(len(g) - 1)
    rhs[0] += g[0] * v_gate
    rhs[-1] += g[-1] * v_bottom
    if sheet != 0.0:
        rhs[CELLS - 1] += sheet
    inner = np.linalg.solve(matrix, rhs)
    return np.concatenate([[v_gate], inner, [v_bottom]]), g


def energy_capacitance(layers):
    """Capacitance from stored field energy at 1 V: C = 2W/V^2."""
    phi, g = solve_stack(layers, 1.0)
    return float(np.sum(g * np.diff(phi) ** 2))


def numeric_c(k):
    return energy_capacitance([(T_HK, k), (T_IL, K_IL)])


C_il = epsilon_0 * K_IL / T_IL
k_star = K_IL * T_HK / T_IL


def formula_c(k):
    return C_il * k / (k + k_star)


def film_share(k):
    return k_star / (k + k_star)


def eot(k):
    return T_IL + K_IL * T_HK / k


k_list = [10.0, 20.0, 40.0, 80.0, 160.0]

# Closed form, voltage share, slope, curvature and EOT against field solutions
for k in k_list:
    c_num = numeric_c(k)
    assert abs(c_num / formula_c(k) - 1) < 1e-9
    phi, _ = solve_stack([(T_HK, k), (T_IL, K_IL)], 1.0)
    share_num = 1.0 - phi[CELLS]
    assert abs(share_num - film_share(k)) < 1e-9
    d = 1e-3
    elasticity = (np.log(numeric_c(k * (1 + d)) / numeric_c(k * (1 - d)))
                  / np.log((1 + d) / (1 - d)))
    assert abs(elasticity - share_num) < 1e-5
    h = 0.01 * k
    up, down = numeric_c(k + h), numeric_c(k - h)
    slope = C_il * k_star / (k + k_star) ** 2
    curvature = -2 * C_il * k_star / (k + k_star) ** 3
    assert abs((up - down) / (2 * h) / slope - 1) < 1e-3
    assert abs((up - 2 * c_num + down) / h ** 2 / curvature - 1) < 1e-3
    # EOT: a single silica layer of this thickness has the same capacitance
    assert abs(energy_capacitance([(eot(k), K_IL)]) / c_num - 1) < 1e-9

# Saturation at the capacitance of the interlayer alone, approached as 1/k
c_il_alone = energy_capacitance([(T_IL, K_IL)])
gaps = [c_il_alone - numeric_c(k) for k in (1e3, 1e4, 1e5)]
assert all(gap > 0 for gap in gaps)
assert gaps[2] / c_il_alone < 2e-4
assert abs(gaps[1] / gaps[2] - 10) < 0.05
k_90 = k_star * 0.9 / 0.1
assert abs(numeric_c(k_star) / c_il_alone - 0.5) < 1e-9
assert abs(numeric_c(k_90) / c_il_alone - 0.9) < 1e-9

# Fixed interface charge changes the gate charge but not its slope in voltage
layers_20 = [(T_HK, 20.0), (T_IL, K_IL)]


def gate_charge(v, sheet):
    phi, g = solve_stack(layers_20, v, sheet=sheet)
    return g[0] * (phi[0] - phi[1])


fixed = e * 1e16
assert abs(gate_charge(1.0, fixed) / gate_charge(1.0, 0.0) - 1) > 1e-3
slope_fixed = gate_charge(1.5, fixed) - gate_charge(0.5, fixed)
assert abs(slope_fixed / numeric_c(20.0) - 1) < 1e-8

# Controls: no interlayer, and film thickness scaled in proportion to k
gain_with = numeric_c(40.0) / numeric_c(20.0)
gain_without = (energy_capacitance([(T_HK, 40.0)])
                / energy_capacitance([(T_HK, 20.0)]))
gain_scaled = (energy_capacitance([(2 * T_HK, 40.0), (T_IL, K_IL)])
               / numeric_c(20.0))
assert abs(gain_without - 2) < 1e-9 and abs(gain_scaled - 1) < 1e-9
assert gain_with < 1.5

# A thinner interlayer at k = 80 exceeds the old ceiling
T_THIN = 0.4e-9
c_thin = energy_capacitance([(T_HK, 80.0), (T_THIN, K_IL)])
assert c_thin > c_il_alone

# Whole gate: one-subband electron sheet at fixed depth in silicon
K_SI, DEPTH, VALLEYS, MASS, TEMP = 11.7, 1.0e-9, 2, 0.19, 300.0
N_SHEET = 1e17      # electrons per m^2
v_t = k_boltzmann * TEMP / e
c_dos = e ** 2 * VALLEYS * MASS * m_e / (np.pi * hbar ** 2)
q_sheet = e * N_SHEET
c_depth = epsilon_0 * K_SI / DEPTH
c_q = c_dos * (1 - np.exp(-q_sheet / (c_dos * v_t)))


def channel_charge(psi):
    return c_dos * v_t * np.logaddexp(0.0, psi / v_t)


def solved_charge(k, v_gate):
    """Channel charge when field flux and subband filling agree."""
    layers = [(T_HK, k), (T_IL, K_IL), (DEPTH, K_SI)]

    def mismatch(psi):
        phi, g = solve_stack(layers, v_gate, v_bottom=psi)
        return g[-1] * (phi[-2] - phi[-1]) - channel_charge(psi)

    return channel_charge(brentq(mismatch, -0.5, v_gate, xtol=1e-14))


def gate_formula(k):
    return 1 / (T_HK / (epsilon_0 * k) + 1 / C_il + 1 / c_depth + 1 / c_q)


gate_ceiling = 1 / (1 / C_il + 1 / c_depth + 1 / c_q)
gate_numeric = {}
for k in (20.0, 40.0, 1e5):
    # gate voltage at which the channel holds the chosen charge
    v0 = brentq(lambda v: solved_charge(k, v) - q_sheet, 0.05, 3.0)
    dv = 1e-3
    gate_numeric[k] = (solved_charge(k, v0 + dv)
                       - solved_charge(k, v0 - dv)) / (2 * dv)
    assert abs(gate_numeric[k] / gate_formula(k) - 1) < 1e-4
assert abs(gate_numeric[1e5] / gate_ceiling - 1) < 5e-4
assert gate_ceiling < C_il

print("INSULATOR STACK")
print(f"interlayer: k_i = {K_IL}, t_i = {T_IL*1e9:.1f} nm")
print(f"high-k film thickness t_h = {T_HK*1e9:.1f} nm")
print(f"ceiling C_i = {C_il*TO_UF:.3f} uF/cm^2")
print(f"half-ceiling permittivity k* = {k_star:.1f}")
print(f"k for 90 % of the ceiling = {k_90:.1f}")
print("k | C_h | C (uF/cm^2) | C/C_i | film voltage share | EOT (nm)")
for k in k_list:
    print(f"{k:5.0f} | {epsilon_0*k/T_HK*TO_UF:7.3f} | "
          f"{numeric_c(k)*TO_UF:.3f} | {numeric_c(k)/C_il:.4f} | "
          f"{film_share(k):.4f} | {eot(k)*1e9:.4f}")
print("slope dC/dk (uF/cm^2 per unit k):")
for k in k_list:
    print(f"  k = {k:.0f}: {C_il*k_star/(k+k_star)**2*TO_UF:.5f}")
print("gain of C when k goes from 20 to 40 (ratio):")
print(f"  with interlayer, fixed t_h: {gain_with:.4f}")
print(f"  without interlayer: {gain_without:.4f}")
print(f"  with interlayer, t_h doubled too: {gain_scaled:.4f}")
print(f"k = 80 with t_i = {T_THIN*1e9:.1f} nm: C = {c_thin*TO_UF:.3f} uF/cm^2")
print("WHOLE GATE WITH SILICON CHANNEL")
print(f"k_s = {K_SI}, depth = {DEPTH*1e9:.1f} nm, T = {TEMP:.0f} K")
print(f"valleys = {VALLEYS}, mass = {MASS} m_e")
print(f"sheet density = {N_SHEET*1e-4:.1e} cm^-2")
print(f"thermal voltage = {v_t*1e3:.3f} mV")
print(f"C_0 (density of states) = {c_dos*TO_UF:.2f} uF/cm^2")
print(f"C_q at this density = {c_q*TO_UF:.2f} uF/cm^2")
print(f"C_d (channel depth) = {c_depth*TO_UF:.2f} uF/cm^2")
for k in (20.0, 40.0):
    print(f"C_G at k = {k:.0f}: {gate_numeric[k]*TO_UF:.3f} uF/cm^2")
print(f"gain of C_G, k from 20 to 40: "
      f"{gate_numeric[40.0]/gate_numeric[20.0]:.4f}")
print(f"ceiling of C_G = {gate_ceiling*TO_UF:.3f} uF/cm^2")
print("PASS")
```

It prints:

```
INSULATOR STACK
interlayer: k_i = 3.9, t_i = 0.5 nm
high-k film thickness t_h = 2.0 nm
ceiling C_i = 6.906 uF/cm^2
half-ceiling permittivity k* = 15.6
k for 90 % of the ceiling = 140.4
k | C_h | C (uF/cm^2) | C/C_i | film voltage share | EOT (nm)
   10 |   4.427 | 2.698 | 0.3906 | 0.6094 | 1.2800
   20 |   8.854 | 3.880 | 0.5618 | 0.4382 | 0.8900
   40 |  17.708 | 4.969 | 0.7194 | 0.2806 | 0.6950
   80 |  35.417 | 5.779 | 0.8368 | 0.1632 | 0.5975
  160 |  70.834 | 6.293 | 0.9112 | 0.0888 | 0.5487
slope dC/dk (uF/cm^2 per unit k):
  k = 10: 0.16439
  k = 20: 0.08501
  k = 40: 0.03485
  k = 80: 0.01179
  k = 160: 0.00349
gain of C when k goes from 20 to 40 (ratio):
  with interlayer, fixed t_h: 1.2806
  without interlayer: 2.0000
  with interlayer, t_h doubled too: 1.0000
k = 80 with t_i = 0.4 nm: C = 6.941 uF/cm^2
WHOLE GATE WITH SILICON CHANNEL
k_s = 11.7, depth = 1.0 nm, T = 300 K
valleys = 2, mass = 0.19 m_e
sheet density = 1.0e+13 cm^-2
thermal voltage = 25.852 mV
C_0 (density of states) = 25.43 uF/cm^2
C_q at this density = 23.21 uF/cm^2
C_d (channel depth) = 10.36 uF/cm^2
C_G at k = 20: 2.517 uF/cm^2
C_G at k = 40: 2.934 uF/cm^2
gain of C_G, k from 20 to 40: 1.1657
ceiling of C_G = 3.516 uF/cm^2
PASS
```
